\section*{Equilibrium separation of Shockley partials in aluminium and copper}

\section*{Problem}

A perfect dislocation in an fcc crystal with lattice constant $a$ has Burgers vector $\mathbf b=\frac a2[1\bar10]$ and lies in a $(111)$ plane. It splits according to
\begin{equation}
\tfrac a2[1\bar10]=\tfrac a6[2\bar1\bar1]+\tfrac a6[1\bar21],
\label{split}
\end{equation}
and a stacking fault of energy $\gamma$ per unit area joins the two Shockley partials. Treat the crystal as an infinite, isotropic, linear elastic medium with shear modulus $G$ and Poisson ratio $\nu$. The partials are straight and parallel with narrow cores. There is no applied stress and no lattice friction.

\begin{enumerate}
\item Find the stress that an edge and a screw dislocation produce on their glide plane.
\item Find the equilibrium separation $d$ when the perfect dislocation is of edge character and when it is of screw character.
\item Evaluate $d$ for aluminium ($a=0.40$ nm, $G=27$ GPa, $\nu=0.34$, $\gamma=150$ mJ/m$^2$) and copper ($a=0.36$ nm, $G=48$ GPa, $\nu=0.34$, $\gamma=45$ mJ/m$^2$). These are rough typical values.
\item Estimate how far elastic anisotropy, core width, applied stress and temperature change the results.
\end{enumerate}

\section*{Solution}

\subsection*{1. Stress on the glide plane}

Let $z$ run along the line, $y$ along the plane normal and $x$ along the glide direction. The displacement $\mathbf u$ increases by the Burgers vector on an anticlockwise circuit about $z$. Write $r^2=x^2+y^2$, with $\theta$ the polar angle.

\paragraph{Screw part $b_z$.} The field $u_z=b_z\theta/2\pi$ has the required jump. It is harmonic, so it satisfies equilibrium, and $\partial u_z/\partial r=0$, so no force acts across a circle around the line. Since $\partial_y\theta=x/r^2$,
\begin{equation}
\sigma_{yz}(x,0)=G\,\partial_yu_z=\frac{Gb_z}{2\pi x}.
\label{screw}
\end{equation}

\paragraph{Edge part $b_x$.} Consider the field
\begin{align}
u_x&=\frac{b_x}{2\pi}\left[\theta+\frac{\sin2\theta}{4(1-\nu)}\right],\\
u_y&=-\frac{b_x}{2\pi}\left[\frac{(1-2\nu)\ln r}{2(1-\nu)}+\frac{\cos2\theta}{4(1-\nu)}\right].
\end{align}
Only $\theta$ is multivalued, so the jump is $(b_x,0)$. Differentiation gives
\begin{align}
\partial_xu_x&=\frac{b_x}{2\pi}\left[-\frac y{r^2}+\frac{y(y^2-x^2)}{2(1-\nu)r^4}\right],\\
\partial_yu_y&=-\frac{b_x}{2\pi}\left[\frac{(1-2\nu)y}{2(1-\nu)r^2}-\frac{x^2y}{(1-\nu)r^4}\right].
\end{align}
Over the common denominator $2(1-\nu)r^4$, the numerator of the bracket in the sum is $y$ times
$-2(1-\nu)r^2+y^2-x^2-(1-2\nu)r^2+2x^2=-2(1-2\nu)r^2$. Hence
\begin{equation}
\nabla\!\cdot\mathbf u=-\frac{b_x}{2\pi}\,\frac{1-2\nu}{1-\nu}\,\frac y{r^2}.
\end{equation}
Equilibrium requires $\nabla^2\mathbf u+(1-2\nu)^{-1}\nabla(\nabla\!\cdot\mathbf u)=0$. Both $\theta$ and $\ln r$ are harmonic, while the Laplacian multiplies $\sin2\theta$ and $\cos2\theta$ by $-4/r^2$. The two terms are therefore
\begin{align}
x:&\quad \frac{b_x}{2\pi(1-\nu)}\left[-\frac{\sin2\theta}{r^2}+\frac{2xy}{r^4}\right]=0,\\
y:&\quad \frac{b_x}{2\pi(1-\nu)}\left[\frac{\cos2\theta}{r^2}-\frac{x^2-y^2}{r^4}\right]=0.
\end{align}

The field must also carry no force concentrated on the line. With $D=Gb_x/[2\pi(1-\nu)]$, Hooke's law gives
\begin{align}
\sigma_{xx}&=-D\frac{y(3x^2+y^2)}{r^4},\qquad
\sigma_{yy}=D\frac{y(x^2-y^2)}{r^4},\\
\sigma_{xy}&=D\frac{x(x^2-y^2)}{r^4}.
\end{align}
The traction on a circle is $(D/r)(-\sin2\theta,\cos2\theta)$, which integrates to zero. Extra force-balanced sources inside the core would add stresses that fall off faster than $1/r$; the narrow-core assumption drops them. At $y=0$,
\begin{equation}
\sigma_{xy}(x,0)=\frac{Gb_x}{2\pi(1-\nu)x}.
\label{edge}
\end{equation}
The factor $1/(1-\nu)$ distinguishes the edge part from the screw part, and the character dependence of $d$ comes from it.

\subsection*{2. Force balance and separation}

\paragraph{Elastic force.} Put partial 1 at $x=0$ and partial 2 at $x=d$. When partial 2 advances by $\delta x$, the material above a strip of width $\delta x$ shifts by $\mathbf b_2$ relative to the material below. Let $\mathbf t=(\sigma_{xy},\sigma_{yy},\sigma_{yz})$ be the traction of partial 1 on this plane. To hold the cut faces, one applies $\mathbf t$ to the lower face and $-\mathbf t$ to the upper one. During the slip these forces do work $-\mathbf t\cdot\mathbf b_2\,\delta x$ per unit length, so the elastic energy falls by $\mathbf t\cdot\mathbf b_2\,\delta x$. The force per length towards $+x$ is thus $\mathbf t\cdot\mathbf b_2$. The self-energy of partial 2 does not change under translation.

A screw part produces no $\sigma_{xy}$ and an edge part no $\sigma_{yz}$, so there are no cross terms. Equations (\ref{screw}) and (\ref{edge}) give the force $A/d$ with
\begin{equation}
A=\frac G{2\pi}\left[b_{1z}b_{2z}+\frac{b_{1x}b_{2x}}{1-\nu}\right].
\label{A}
\end{equation}

\paragraph{Components of the partials.} Each partial has length $b_p=\frac a6\sqrt6=a/\sqrt6$. Its component along $\mathbf b$ is
\begin{equation}
\frac a6\,\frac{2+1}{\sqrt2}=\frac a{2\sqrt2}=\frac{\sqrt3}2\,b_p .
\end{equation}
The components across $\mathbf b$ have size $\sqrt{b_p^2-\frac34b_p^2}=b_p/2$. They have opposite signs, because the two partials add up to $\mathbf b$.

\paragraph{Perfect edge dislocation.} Here $\mathbf b$ lies along $x$, so $b_{1x}b_{2x}=\frac34b_p^2$ and $b_{1z}b_{2z}=-\frac14b_p^2$:
\begin{equation}
A_{\rm edge}=\frac{Gb_p^2}{2\pi}\,\frac{3-(1-\nu)}{4(1-\nu)}=\frac{Gb_p^2(2+\nu)}{8\pi(1-\nu)}.
\end{equation}

\paragraph{Perfect screw dislocation.} Here $\mathbf b$ lies along $z$ and the two products exchange roles:
\begin{equation}
A_{\rm screw}=\frac{Gb_p^2}{2\pi}\,\frac{3(1-\nu)-1}{4(1-\nu)}=\frac{Gb_p^2(2-3\nu)}{8\pi(1-\nu)}.
\end{equation}

\paragraph{Equilibrium.} The fault costs $\gamma d$ per unit length, so
\begin{equation}
W(d)=-A\ln d+\gamma d+\text{const},\qquad W'(d)=-\frac Ad+\gamma .
\end{equation}
Setting $W'=0$ gives $d=A/\gamma$, and $W''=A/d^2>0$ shows that this is a minimum. The separations are
\begin{equation}
\boxed{d_{\rm edge}=L(2+\nu),\quad d_{\rm screw}=L(2-3\nu),\quad L=\frac{Gb_p^2}{8\pi\gamma(1-\nu)}}
\label{result}
\end{equation}
Since $L$ also contains $\nu$, the factors $2+\nu$ and $2-3\nu$ alone do not compare materials with different Poisson ratios.

\paragraph{Limits and mixed character.} At $\nu=0$ both separations equal $Gb_p^2/(4\pi\gamma)$, because edge and screw parts then interact equally strongly. A stable isotropic solid has $-1<\nu<\frac12$, so $2-3\nu$ stays positive and the partials repel. As $\nu\to\frac12$, the ratio $d_{\rm edge}/d_{\rm screw}$ tends to 5.

If $\mathbf b$ makes an angle $\beta$ with the line, the partials make angles $\beta\pm30^\circ$. Then $b_{1z}b_{2z}=\frac12b_p^2(\frac12+\cos2\beta)$ and $b_{1x}b_{2x}=\frac12b_p^2(\frac12-\cos2\beta)$. Equation (\ref{A}) becomes
\begin{align}
A(\beta)&=\frac{Gb_p^2}{8\pi(1-\nu)}\left[(1-\nu)(1+2\cos2\beta)+1-2\cos2\beta\right]\nonumber\\
&=\frac{Gb_p^2}{8\pi(1-\nu)}\left[2-\nu-2\nu\cos2\beta\right].
\end{align}
This returns the screw result at $\beta=0$ and the edge result at $\beta=90^\circ$. A $60^\circ$ dislocation has the factor 2.

\paragraph{Check by strain energy.} The mutual strain energy within a large radius $R$ depends on $R/d$ alone. Its change with $d$ therefore equals the energy of an annulus at fixed $d$. Integrating the energy density between $100d$ and $1000d$, and minimizing the resulting $W$, reproduces (\ref{result}) for all four cases below within a relative difference of $1.6\times10^{-5}$.

\subsection*{3. Aluminium and copper}

Since 1 GPa\,nm$^2$ = 1 nN and 1 N/m = 1 nN/nm, lengths come out in nm. For copper $b_p=0.147$ nm and
\begin{equation}
L=\frac{48\times0.147^2}{8\pi\times0.045\times0.66}\ \text{nm}=1.39\ \text{nm}.
\end{equation}
For aluminium $b_p=0.163$ nm and
\begin{equation}
L=\frac{27\times0.163^2}{8\pi\times0.150\times0.66}\ \text{nm}=0.29\ \text{nm}.
\end{equation}
The factors are $2+\nu=2.34$ and $2-3\nu=0.98$, so
\begin{align}
\text{Cu:}&\quad d_{\rm edge}=3.3\ \text{nm}=22\,b_p, & d_{\rm screw}&=1.4\ \text{nm}=9.3\,b_p,\\
\text{Al:}&\quad d_{\rm edge}=0.68\ \text{nm}=4.1\,b_p, & d_{\rm screw}&=0.28\ \text{nm}=1.7\,b_p.
\end{align}
With equal $\nu$, copper's separations exceed aluminium's by a factor of 4.8. The modulus contributes a factor 1.78, $b_p^2$ a factor 0.81 and the fault energy a factor 3.33. The aluminium screw value is less than two partial Burgers vectors, which puts the narrow-core assumption in doubt.

\subsection*{4. Size of the neglected effects}

\paragraph{Core width.} Spread each partial over a Lorentzian of half-width $w$. Averaging a function analytic in the upper half-plane over such a Lorentzian shifts its argument by $iw$. Two cores therefore replace $1/d$ by
\begin{equation}
\mathrm{Re}\,\frac1{d+2iw}=\frac d{d^2+4w^2}.
\end{equation}
Let $d_0=A/\gamma$ be the narrow-core result and keep the fault energy equal to $\gamma d$. Balance requires $d^2-d_0d+4w^2=0$. The larger root is locally stable, because there the repulsion falls with distance:
\begin{equation}
d=\tfrac12\left(d_0+\sqrt{d_0^2-16w^2}\right),\qquad d_0>4w .
\end{equation}
As an estimate, take $w$ as half the $(111)$ spacing, $w=a/(2\sqrt3)$. In copper ($w=0.104$ nm) the separations shrink by 0.4\% for edge and 2\% for screw. In aluminium $4w=0.46$ nm. The edge separation falls by 13\% to 0.59 nm, and the screw has no split equilibrium in this model. The edge value depends strongly on $w$. In this model $W(d)-W(0)=-\frac A2\ln(1+d^2/4w^2)+\gamma d$ rises from $d=0$, so the unsplit state is also a local minimum, and it is the lower one once $d_0<4.97w$. For the aluminium edge this happens at $w>0.136$ nm, and the split state disappears at $w=0.677/4=0.17$ nm. Half the plane spacing is the classical Peierls width for screw character; the edge value is larger by $1/(1-\nu)$, or 0.175 nm in aluminium, which is already past that limit. These corrections rest on a fixed $w$ and a fault energy that stays equal to $\gamma d$. In a real core the misfit energy depends on the local slip, which can change even the sign of the correction and can keep overlapping partials apart. The small percentages for copper are thus results of this model, not bounds on the error. The model therefore shows where the narrow-core formula becomes unreliable, not what the real core looks like.

\paragraph{Anisotropy.} For a cubic crystal, $A=\mathbf b_1\cdot\mathsf K\,\mathbf b_2/2\pi$, where the tensor $\mathsf K$ follows from an angular integral over the elastic constants. This result of anisotropic elasticity is used here without derivation; with isotropic constants it reproduces (\ref{A}) in all four cases. The rough constants $(C_{11},C_{12},C_{44})$ are $(170,120,75)$ GPa for copper and $(110,60,28)$ GPa for aluminium. The copper edge separation rises by 6\% to 3.4 nm, and the screw separation falls by 25\% to 1.0 nm. In aluminium, whose ratio $2C_{44}/(C_{11}-C_{12})$ is 1.12 with these rounded constants and thus near the isotropic value 1, the edge separation changes by less than 1\% and the screw separation by $-4\%$. Part of the screw shift comes from rounding, since $G$ and $\nu$ differ by about 1\% from the averages of the cubic constants. Measured against the isotropic average of the same cubic constants, the screw shift is $-2.4\%$. It is sensitive to rounding: the constants $(106.8,60.4,28.3)$ GPa, with ratio 1.22, give $-4\%$.

\paragraph{Applied stress.} Let a shear traction $\tau$ act on the glide plane along $\mathbf b_2-\mathbf b_1$, a vector of length $b_p$ perpendicular to $\mathbf b$. It pushes the partials apart with forces $\pm\tau b_p/2$ and exerts no net force on the pair. The balance becomes $A/d=\gamma-\tau b_p/2$. For $\tau=100$ MPa the fault energy is in effect lowered by 7 mJ/m$^2$ in copper and 8 mJ/m$^2$ in aluminium. The separations grow by 20\% and 6\%; the opposite stress narrows them.

\paragraph{Temperature.} Let a segment of length $\ell$ move rigidly. At the minimum $W''=A/d^2=\gamma/d$, so equipartition gives $\delta d_{\rm rms}\approx\sqrt{k_BTd/(\gamma\ell)}$. For $\ell=10$ nm at 300 K, the Boltzmann weight of $\ell W$ gives 0.17 nm for the copper edge and 0.11 nm for the copper screw, or 5\% and 8\% of $d$. These values depend on the chosen $\ell$, very nearly as $\ell^{-1/2}$. They describe fluctuations only; the changes of $G$ and $\gamma$ with temperature are not included.

\paragraph{Comparison with the real metals.} The inputs lie in the usual range for the two metals, but fault energies are uncertain. At fixed $G$ and $\nu$, a 20\% lower $\gamma$ widens the splitting by 25\%. For copper, a splitting of a few nanometres for edge character and about one nanometre for screw character is a reasonable estimate with these inputs. Without applied stress, a 20\% lower $\gamma$ changes the edge value more than anisotropy does, and the screw value by about as much. For aluminium, the narrow-core assumption fails first. The formula's 0.28 nm for the screw is close to the assumed full core width $2w=0.23$ nm, which suggests that the two cores overlap; this does not decide whether the real core is compact or weakly split. The edge value is an order of magnitude. Lattice friction, which can hold partials away from equilibrium, has not been estimated. The numerical output lists the values for each case.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Applied shear stress: 100 MPa
Temperature: 300 K
Rigid segment length: 10 nm
Al lattice constant a: 0.40 nm
Al shear modulus G: 27 GPa
Al Poisson ratio nu: 0.34
Al fault energy gamma: 150 mJ/m2
Al C11, C12, C44: 110, 60, 28 GPa
Al anisotropy 2C44/(C11-C12): 1.12
Al perfect Burgers length: 0.2828 nm
Al partial Burgers length bp: 0.1633 nm
Al common length L: 0.2894 nm
Al core half-width w: 0.1155 nm
Al edge repulsion strength A: 101.6 pN
Al edge separation d: 0.677 nm
Al edge d/bp: 4.15
Al edge d, cubic elasticity: 0.678 nm
Al edge d, spread cores: 0.586 nm
Al edge d, under applied stress: 0.716 nm
Al edge thermal rms of d: 0.043 nm
Al screw repulsion strength A: 42.5 pN
Al screw separation d: 0.284 nm
Al screw d/bp: 1.74
Al screw d, cubic elasticity: 0.273 nm
Al screw d, spread cores: no split state
Al screw d, under applied stress: 0.300 nm
Al screw thermal rms of d: 0.028 nm
Al ratio d_edge/d_screw: 2.388
Cu lattice constant a: 0.36 nm
Cu shear modulus G: 48 GPa
Cu Poisson ratio nu: 0.34
Cu fault energy gamma: 45 mJ/m2
Cu C11, C12, C44: 170, 120, 75 GPa
Cu anisotropy 2C44/(C11-C12): 3.00
Cu perfect Burgers length: 0.2546 nm
Cu partial Burgers length bp: 0.1470 nm
Cu common length L: 1.3890 nm
Cu core half-width w: 0.1039 nm
Cu edge repulsion strength A: 146.3 pN
Cu edge separation d: 3.250 nm
Cu edge d/bp: 22.12
Cu edge d, cubic elasticity: 3.434 nm
Cu edge d, spread cores: 3.237 nm
Cu edge d, under applied stress: 3.885 nm
Cu edge thermal rms of d: 0.173 nm
Cu screw repulsion strength A: 61.3 pN
Cu screw separation d: 1.361 nm
Cu screw d/bp: 9.26
Cu screw d, cubic elasticity: 1.026 nm
Cu screw d, spread cores: 1.329 nm
Cu screw d, under applied stress: 1.627 nm
Cu screw thermal rms of d: 0.112 nm
Cu ratio d_edge/d_screw: 2.388
Largest relative gap, energy route: 1.6e-05
\end{verbatim}
